# Quantum-well levels and preferred layer numbers in ultrathin metal films: test program

```python
# RESULT UNDER TEST: the energy per area of a metal film oscillates with its width,
# with period pi/kF, because quantum-well levels cross the Fermi energy. Sampled at
# whole atomic layers, the oscillation makes some layer numbers stable against
# splitting into one layer less and one layer more.
# Symbols (Hartree atomic units inside the program):
#   k_f: Fermi wave number; mu = k_f^2/2: Fermi energy above the well bottom
#   width: width of the square well; k_wall = sqrt(2*V0) for barrier height V0
#   (k_wall = infinity means hard walls); spacing: distance between atomic layers
#   phase: (k_f*width + 2*arcsin(k_f/k_wall))/pi, an integer when a level crosses mu
#   omega: grand potential per area; excess: energy minus its non-oscillating part
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import spence

pi = np.pi
BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9
HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
KB_EV = const.k / const.e

# Rough typical inputs for fcc copper, (001) film, one free electron per atom
lattice_nm, work_ev, temp_k = 0.361, 4.6, 300.0
lattice = lattice_nm / BOHR_NM
spacing = lattice / 2
atom_area = lattice**2 / 2
density = 4 / lattice**3
k_f = (3 * pi**2 * density) ** (1 / 3)
mu = k_f**2 / 2
barrier = mu + work_ev / HARTREE_EV
k_soft = np.sqrt(2 * barrier)
HARD = np.inf
temp = KB_EV * temp_k / HARTREE_EV
period = pi / k_f
to_mev = atom_area * HARTREE_EV * 1000


def wave_numbers(width, k_wall, k_top):
    """All quantized wave numbers up to k_top, by bisection."""
    n_top = int(np.floor((k_top * width + 2 * np.arcsin(k_top / k_wall)) / pi))
    n = np.arange(1, n_top + 1)
    low, high = np.zeros(n_top), np.full(n_top, k_top)
    for _ in range(58):
        mid = (low + high) / 2
        below = mid * width + 2 * np.arcsin(mid / k_wall) < n * pi
        low, high = np.where(below, mid, low), np.where(below, high, mid)
    return (low + high) / 2


def omega(width, k_wall):
    k = wave_numbers(width, k_wall, k_f)
    return -np.sum((k_f**2 - k**2) ** 2) / (8 * pi)


def omega_smooth(width, k_wall):
    part = quad(lambda k: k * np.arcsin(k / k_wall) * (k_f**2 - k**2), 0, k_f)[0]
    return -width * k_f**5 / (15 * pi**2) + k_f**4 / (16 * pi) - part / pi**2


def neutral_offset(k_wall):
    """Well width minus ionic thickness for a neutral film."""
    part = quad(lambda k: k * np.arcsin(k / k_wall), 0, k_f)[0]
    return 3 * pi**2 / k_f**3 * (k_f**2 / (4 * pi) - 2 * part / pi**2)


def fixed_number_energy(width, k_wall, number):
    """Energy per area, Fermi level and subband count at fixed electron number."""
    k_top = 1.1 * k_f
    e = wave_numbers(width, k_wall, k_top) ** 2 / 2
    trial = (pi * number + np.cumsum(e)) / np.arange(1, len(e) + 1)
    m = int(np.nonzero(trial > e)[0][-1]) + 1
    level = trial[m - 1]
    assert level < k_top**2 / 2
    return np.sum(level**2 - e[:m] ** 2) / (2 * pi), level, m


offset = {wall: neutral_offset(wall) for wall in (HARD, k_soft)}


def excess(layers, k_wall):
    thick = layers * spacing
    width = thick + offset[k_wall]
    energy = fixed_number_energy(width, k_wall, density * thick)[0]
    return energy - mu * density * thick - omega_smooth(width, k_wall)


def phase_of(layers, k_wall):
    width = layers * spacing + offset[k_wall]
    return (k_f * width + 2 * np.arcsin(k_f / k_wall)) / pi


def leading(layers, k_wall):
    """Leading oscillating energy from the derived law."""
    extra = 0.0 if np.isinf(k_wall) else 2 / np.sqrt(k_wall**2 - k_f**2)
    width = layers * spacing + offset[k_wall] + extra
    x = phase_of(layers, k_wall) % 1
    bernoulli = x**3 - 1.5 * x**2 + 0.5 * x
    return k_f**2 / (4 * pi**2 * width**2) * (2 * pi**3 / 3) * bernoulli


def split_cost(layers, k_wall):
    return (excess(layers + 1, k_wall) + excess(layers - 1, k_wall)
            - 2 * excess(layers, k_wall))


# Test: exact harmonic series against the direct sum over levels (hard walls)
s = np.arange(1, 3001)
for width in (11.3, 23.7, 38.1, 61.9):
    angle = 2 * s * k_f * width
    series = (k_f**2 / (4 * pi**2 * width**2) * np.sum(np.sin(angle) / s**3)
              + 3 * k_f / (8 * pi**2 * width**3) * np.sum(np.cos(angle) / s**4)
              - 3 / (16 * pi**2 * width**4) * np.sum(np.sin(angle) / s**5.0))
    smooth = -width * k_f**5 / (15 * pi**2) + k_f**4 / (16 * pi)
    direct = omega(width, HARD) - smooth
    assert abs(direct - series) < 1e-6 * k_f**2 / (4 * pi**2 * width**2)

# Test: a crossing makes the second derivative of omega jump
cross, h = 9 * period, 0.005
right = (omega(cross, HARD) - 2 * omega(cross + h, HARD)
         + omega(cross + 2 * h, HARD)) / h**2
left = (omega(cross, HARD) - 2 * omega(cross - h, HARD)
        + omega(cross - 2 * h, HARD)) / h**2
jump_ratio = (right - left) / (-k_f**4 / (pi * cross**2))
assert abs(jump_ratio - 1) < 0.02


# Test of cause: without crossings the repeated minima disappear
def count_minima(y):
    return int(np.sum((y[1:-1] < y[:-2]) & (y[1:-1] < y[2:])))


grid = np.linspace(10.001, 14.999, 1500) * period
background = -grid * k_f**5 / (15 * pi**2) + k_f**4 / (16 * pi)
real_curve = np.array([omega(w, HARD) for w in grid]) - background
k_frozen = np.arange(1, 11)[:, None] * pi / grid
frozen_curve = -np.sum((k_f**2 - k_frozen**2) ** 2, axis=0) / (8 * pi) - background
minima_real, minima_frozen = count_minima(real_curve), count_minima(frozen_curve)
assert minima_real == 5 and minima_frozen == 1

# Test: place and depth of the minimum in a wide film
x_grid = np.linspace(60.0, 61.0, 2001)
wide = np.array([omega(x * period, HARD) for x in x_grid])
wide -= -x_grid * period * k_f**5 / (15 * pi**2) + k_f**4 / (16 * pi)
best = int(np.argmin(wide))
min_phase = x_grid[best] - 60
law_phase = (1 + 1 / np.sqrt(3)) / 2
law_depth = np.sqrt(3) * pi * k_f**2 / (216 * (x_grid[best] * period) ** 2)
assert abs(min_phase - law_phase) < 0.01
assert abs(-wide[best] / law_depth - 1) < 0.03

# Test: fixing the electron number adds only a small term falling as width^-3
assert abs(offset[HARD] - 3 * pi / (4 * k_f)) < 1e-9
for base in (60, 120):
    extra_energy = []
    for x in np.linspace(base - 0.5, base + 0.5, 401):
        width = x * period
        number = density * (width - offset[HARD])
        fixed = fixed_number_energy(width, HARD, number)[0]
        extra_energy.append(fixed - omega(width, HARD) - mu * number)
    law = pi**2 * k_f / (288 * (base * period) ** 3)
    assert min(extra_energy) > -1e-13
    assert abs(max(extra_energy) / law - 1) < 0.08

# Test: with a finite barrier, matrix diagonalization still gives period pi/kF
box, size = 75.0, 240
index = np.arange(1, size + 1)
diff, total = index[:, None] - index[None, :], index[:, None] + index[None, :]


def level_minus_mu(width, n):
    start, stop = (box - width) / 2, (box + width) / 2

    def cosine_integral(m):
        safe = np.where(m == 0, 1, m) * pi / box
        value = (np.sin(safe * stop) - np.sin(safe * start)) / safe
        return np.where(m == 0, width, value)

    inside = (cosine_integral(diff) - cosine_integral(total)) / box
    matrix = np.diag((index * pi / box) ** 2 / 2 + barrier) - barrier * inside
    return np.linalg.eigvalsh(matrix)[n - 1] - mu


crossings = np.array([brentq(level_minus_mu, 8, 45, args=(n,), xtol=1e-7)
                      for n in (6, 7, 8, 9)])
predicted = (np.array([6, 7, 8, 9]) * pi - 2 * np.arcsin(k_f / k_soft)) / k_f
assert np.max(np.abs(np.diff(crossings) - period)) < 2e-3
assert np.max(np.abs(crossings - predicted)) < 5e-3

# Test: leading law with a finite barrier, thick films at fixed Fermi level
thick_layers = np.arange(60, 81)
exact = np.array([omega(n * spacing + offset[k_soft], k_soft)
                  - omega_smooth(n * spacing + offset[k_soft], k_soft)
                  for n in thick_layers])
law = np.array([leading(n, k_soft) for n in thick_layers])
assert np.max(np.abs(exact - law)) < 0.04 * np.max(np.abs(law))

# Test: beat period in layers, from the spectrum of exact splitting costs
nu = k_f * spacing / pi
beat_frequency = abs(nu - round(nu))
many = np.arange(6, 121)
cost_many = np.array([split_cost(n, k_soft) for n in many])
signal = cost_many * (many * spacing + offset[k_soft]) ** 2
signal = (signal - signal.mean()) * np.hanning(len(many))
freqs = np.arange(0.05, 0.5, 0.0005)
power = np.abs(np.exp(-2j * pi * np.outer(freqs, many)) @ signal)
found_frequency = freqs[int(np.argmax(power))]
assert abs(found_frequency - beat_frequency) < 0.004

# Test: from 30 layers up, stable layer numbers nearly always have a phase whose
# fractional part is above 0.5 (the half period before a crossing when the width
# grows continuously, not when whole layers are added)
late = np.array([phase_of(n, k_soft) % 1 > 0.5 for n in many])
chosen = many >= 30
agreement = np.mean((cost_many > 0)[chosen] == late[chosen])
assert agreement > 0.9


# Test: thermal damping against the exact finite-temperature level sum
def omega_hot(width):
    n = np.arange(1, int(1.3 * k_f * width / pi) + 2)
    return temp**2 / pi * np.sum(spence(1 + np.exp((mu - (n * pi / width) ** 2 / 2) / temp)))


def damping(width, harmonic=1):
    x = 2 * pi * harmonic * width * temp / k_f
    return x / np.sinh(x)


def damped_law(width):
    q = np.arange(1, 21)
    return k_f**2 / (4 * pi**2 * width**2) * np.sum(
        np.sin(2 * q * k_f * width) / q**3 * damping(width, q))


hot_exact, hot_law = [], []
for n in range(50, 65):
    w = n * spacing + offset[HARD]
    for store, func in ((hot_exact, omega_hot), (hot_law, damped_law)):
        store.append(func(w + spacing) + func(w - spacing) - 2 * func(w))
hot_exact, hot_law = np.array(hot_exact), np.array(hot_law)
assert np.max(np.abs(hot_exact - hot_law)) < 0.05 * np.max(np.abs(hot_law))

# Worked example: copper-like film, 5 to 20 layers
layers = np.arange(5, 21)
energy = np.array([excess(n, k_soft) for n in layers])
cost = np.array([split_cost(n, k_soft) for n in layers])
cost_hard = np.array([split_cost(n, HARD) for n in layers])
lowest = int(layers[np.argmin(energy)])
tall = 400
gains = []
for n, e_n in zip(layers, energy):
    if n > lowest:
        share = (n - lowest) / (tall - lowest)
        gains.append(e_n - (1 - share) * energy.min() - share * excess(tall, k_soft))
assert min(gains) > 0
ten = 10 * spacing + offset[k_soft]
fixed_mu_ten = omega(ten, k_soft) - omega_smooth(ten, k_soft)
law_error = max(abs(leading(n, k_soft) - e) for n, e in zip(layers, energy))

print(f"Lattice constant (rough input): {lattice_nm:.3f} nm")
print(f"Work function (rough input): {work_ev:.1f} eV")
print(f"Temperature (input): {temp_k:.0f} K")
print(f"Layer spacing: {spacing * BOHR_NM:.4f} nm")
print(f"Area per surface atom: {atom_area * BOHR_NM**2:.5f} nm^2")
print(f"Electron density: {density / BOHR_NM**3:.2f} nm^-3")
print(f"Fermi wave number: {k_f / BOHR_NM:.3f} nm^-1")
print(f"Fermi energy above well bottom: {mu * HARTREE_EV:.3f} eV")
print(f"Barrier height above well bottom: {barrier * HARTREE_EV:.3f} eV")
print(f"Width period pi/kF: {period * BOHR_NM:.4f} nm = {period:.4f} bohr")
print("Crossing spacings by diagonalization:",
      " ".join(f"{v * BOHR_NM:.4f}" for v in np.diff(crossings)), "nm")
print(f"Neutral width offset, hard wall: {offset[HARD] * BOHR_NM:.4f} nm")
print(f"Neutral width offset, finite barrier: {offset[k_soft] * BOHR_NM:.4f} nm")
print(f"Phase at zero layers, hard wall: {phase_of(0, HARD):.4f} periods")
print(f"Phase at zero layers, finite barrier: {phase_of(0, k_soft):.4f} periods")
print(f"Phase advance per layer: {nu:.4f} periods")
print(f"Beat period: {1 / beat_frequency:.2f} layers")
print(f"Beat period from exact costs: {1 / found_frequency:.2f} layers")
print(f"Curvature jump, computed/derived: {jump_ratio:.4f}")
print(f"Minima in 5 periods, real / frozen levels: {minima_real} / {minima_frozen}")
print(f"Phase of minimum, computed / derived: {min_phase:.4f} / {law_phase:.4f} periods")
print(f"Stable layers late in period (30-120 layers): {100 * agreement:.1f} % agreement")
print("Columns: layers | phase (periods) | occupied subbands |"
      " excess (meV/atom) | split cost (meV/atom)")
for n, e_n, c_n in zip(layers, energy, cost):
    thick = n * spacing
    m = fixed_number_energy(thick + offset[k_soft], k_soft, density * thick)[2]
    print(f"{n:3d} | {phase_of(n, k_soft):7.3f} | {m:3d} |"
          f" {e_n * to_mev:8.3f} | {c_n * to_mev:8.3f}")
print("Locally stable layers, finite barrier:", *layers[cost > 0])
print("Locally stable layers, hard wall:", *layers[cost_hard > 0])
print(f"Largest error of leading law, 5-20 layers: {law_error * to_mev:.3f} meV/atom")
print(f"Excess at 10 layers, fixed Fermi level: {fixed_mu_ten * to_mev:.3f} meV/atom")
print(f"Lowest excess in table: {lowest} layers")
print(f"Least gain by {lowest}-layer film plus {tall}-layer islands:"
      f" {min(gains) * to_mev:.3f} meV/atom")
for n in (10, 20):
    factor = damping(n * spacing + offset[HARD])
    print(f"Thermal factor of first harmonic, {n} layers: {factor:.3f}")
print(f"Thermal energy kT: {KB_EV * temp_k * 1000:.2f} meV")
print(f"kT divided by largest split cost per surface atom:"
      f" {KB_EV * temp_k * 1000 / (cost.max() * to_mev):.1f} atoms")
nu_shift = 1.05 * nu
print(f"Beat period if kF is 5 % larger: {1 / abs(nu_shift - round(nu_shift)):.2f} layers")
print(f"kF increase giving a 6-layer beat: {100 * ((1 - 1 / 6) / nu - 1):.1f} %")
print("verified")
```

It prints:

```
Lattice constant (rough input): 0.361 nm
Work function (rough input): 4.6 eV
Temperature (input): 300 K
Layer spacing: 0.1805 nm
Area per surface atom: 0.06516 nm^2
Electron density: 85.02 nm^-3
Fermi wave number: 13.604 nm^-1
Fermi energy above well bottom: 7.051 eV
Barrier height above well bottom: 11.651 eV
Width period pi/kF: 0.2309 nm = 4.3641 bohr
Crossing spacings by diagonalization: 0.2309 0.2309 0.2309 nm
Neutral width offset, hard wall: 0.1732 nm
Neutral width offset, finite barrier: 0.0500 nm
Phase at zero layers, hard wall: 0.7500 periods
Phase at zero layers, finite barrier: 0.7839 periods
Phase advance per layer: 0.7816 periods
Beat period: 4.58 layers
Beat period from exact costs: 4.58 layers
Curvature jump, computed/derived: 0.9976
Minima in 5 periods, real / frozen levels: 5 / 1
Phase of minimum, computed / derived: 0.7865 / 0.7887 periods
Stable layers late in period (30-120 layers): 98.9 % agreement
Columns: layers | phase (periods) | occupied subbands | excess (meV/atom) | split cost (meV/atom)
  5 |   4.692 |   4 |  -15.778 |   17.897
  6 |   5.473 |   5 |    1.287 |   -8.357
  7 |   6.255 |   6 |    9.995 |  -15.108
  8 |   7.037 |   7 |    3.595 |   -3.677
  9 |   7.818 |   7 |   -6.482 |   13.629
 10 |   8.600 |   8 |   -2.930 |    2.008
 11 |   9.381 |   9 |    2.630 |   -4.258
 12 |  10.163 |  10 |    3.932 |   -6.714
 13 |  10.945 |  10 |   -1.480 |    4.031
 14 |  11.726 |  11 |   -2.861 |    4.071
 15 |  12.508 |  12 |   -0.171 |   -0.397
 16 |  13.289 |  13 |    2.123 |   -3.082
 17 |  14.071 |  14 |    1.334 |   -2.270
 18 |  14.853 |  14 |   -1.724 |    3.641
 19 |  15.634 |  15 |   -1.141 |    1.200
 20 |  16.416 |  16 |    0.641 |   -0.988
Locally stable layers, finite barrier: 5 9 10 13 14 18 19
Locally stable layers, hard wall: 5 8 9 10 13 14 18 19
Largest error of leading law, 5-20 layers: 0.795 meV/atom
Excess at 10 layers, fixed Fermi level: -2.988 meV/atom
Lowest excess in table: 5 layers
Least gain by 5-layer film plus 400-layer islands: 9.136 meV/atom
Thermal factor of first harmonic, 10 layers: 0.984
Thermal factor of first harmonic, 20 layers: 0.944
Thermal energy kT: 25.85 meV
kT divided by largest split cost per surface atom: 1.4 atoms
Beat period if kF is 5 % larger: 5.58 layers
kF increase giving a 6-layer beat: 6.6 %
verified
```
